# First-order g shifts of an axial p_z dangling bond: a numerical check

```python
# Result under test: one electron in a p_z dangling orbital, with p_x and p_y
# degenerate at energy D relative to p_z, has to first order in lam/D
#     g_parallel = g_e,     g_perpendicular = g_e - 2*lam/D.
# lam: spin-orbit constant in lam*L.S (eV); L, S in units of hbar;
# D > 0: empty pair above p_z; D < 0: filled pair below p_z; Delta = |D|;
# b = mu_B*B: Zeeman energy scale (eV). g is found from level splitting / b.
import numpy as np
import sympy as sp
from scipy import constants as const

g_e = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton in eV/T"][0]
h_eV = const.h / const.e
k_eV = const.k / const.e

# Orbital angular momentum matrices from the differential operator
coords = sp.symbols("x y z", real=True)
radial = sp.exp(-sp.sqrt(sum(c**2 for c in coords)))
L = np.zeros((3, 3, 3), complex)
for a in range(3):
    j, k = (a + 1) % 3, (a + 2) % 3
    for col in range(3):
        f = coords[col] * radial
        image = -sp.I * (coords[j] * sp.diff(f, coords[k])
                         - coords[k] * sp.diff(f, coords[j]))
        image = sp.expand(sp.simplify(image / radial))
        for row in range(3):
            L[a, row, col] = complex(image.coeff(coords[row]))
        rebuilt = sum(image.coeff(c) * c for c in coords)
        assert sp.simplify(image - rebuilt) == 0
assert np.allclose(L[0][:, 2], [0, -1j, 0])
assert np.allclose(L[1][:, 2], [1j, 0, 0])
assert np.allclose(L[2][:, 2], 0)

S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                    [[1, 0], [0, -1]]], complex)
X, Y, Z = np.eye(3)


def hamiltonian(h0, Lmats, lam, direction, b, orbital=1.0):
    """One-electron matrix; orbital=0 removes L from the Zeeman term."""
    n = len(h0)
    H = np.kron(h0, np.eye(2)).astype(complex)
    for a in range(3):
        H += lam * np.kron(Lmats[a], S[a])
        H += b * direction[a] * (orbital * np.kron(Lmats[a], np.eye(2))
                                 + g_e * np.kron(np.eye(n), S[a]))
    return H


def g_numeric(h0, lam, direction, filled, Lmats=L, orbital=1.0, b=1e-4):
    """g of the Kramers pair lying above `filled` occupied spin-orbitals."""
    e = np.linalg.eigvalsh(hamiltonian(h0, Lmats, lam, direction, b, orbital))
    return (e[filled + 1] - e[filled]) / b


def odd_shift(h0, lam, direction, filled, Lmats=L):
    """Part of g odd in lam: second-order terms cancel."""
    return 0.5 * (g_numeric(h0, lam, direction, filled, Lmats)
                  - g_numeric(h0, -lam, direction, filled, Lmats))


def g_closed(lam, D):
    t = np.arctan(np.sqrt(2) * lam / (D - lam / 2))
    g_par = g_e * np.cos(t) + 2 * np.sin(t / 2)**2
    g_perp = g_e * np.cos(t / 2)**2 - np.sqrt(2) * np.sin(t)
    return g_par, g_perp, np.sin(t / 2)**2


# Inputs of the example: rough values for a silicon dangling bond
lam, Delta, freq = 0.02, 5.0, 9.5e9
below = np.diag([-Delta, -Delta, 0.0])
above = np.diag([Delta, Delta, 0.0])
shift1 = 2 * lam / Delta

# First-order law for both signs of D
for h0, filled, D in ((below, 4, -Delta), (above, 0, Delta)):
    assert abs(odd_shift(h0, lam, X, filled) + 2 * lam / D) < 2e-6
    assert abs(odd_shift(h0, lam, Y, filled) + 2 * lam / D) < 2e-6
    assert abs(odd_shift(h0, lam, Z, filled)) < 1e-6

# Closed forms, at weak and at strong mixing
for D, lam_t in ((-5.0, 0.02), (5.0, 0.02), (-3.0, 1.0), (3.0, 1.0)):
    h0, filled = np.diag([D, D, 0.0]), (4 if D < 0 else 0)
    par, perp, _ = g_closed(lam_t, D)
    assert abs(g_numeric(h0, lam_t, Z, filled) - par) < 1e-6
    assert abs(g_numeric(h0, lam_t, X, filled) - perp) < 1e-6

g_par = g_numeric(below, lam, Z, 4)
g_perp = g_numeric(below, lam, X, 4)
g_perp_empty = g_numeric(above, lam, X, 0)

# Second-order remainders: coefficients and power of lam
ratio = lam / Delta
par2 = -(g_e - 1) * ratio**2
perp2 = -(1 + g_e / 2) * ratio**2
rest = g_perp - g_e - shift1
rest_half = g_numeric(below, lam / 2, X, 4) - g_e - shift1 / 2
power = np.log2(rest / rest_half)
assert abs((g_par - g_e) / par2 - 1) < 0.02
assert abs(rest / perp2 - 1) < 0.02
assert abs(power - 2) < 0.02

# Admixed p_x,p_y weight, and the shift when L is removed from Zeeman term
vectors = np.linalg.eigh(hamiltonian(below, L, lam, X, 0.0))[1]
admixed = np.sum(np.abs(vectors[:4, 4:6])**2) / 2
assert abs(admixed / (ratio**2 / 2) - 1) < 0.02
spin_only = g_numeric(below, lam, X, 4, orbital=0.0) - g_e
assert abs(spin_only + g_e * admixed) < 1e-7
assert abs(spin_only) < 0.01 * shift1

# Five electrons in Fock space: filled p_x,p_y and one electron in p_z
lower = np.array([[0, 1], [0, 0]], float)
parity = np.diag([1.0, -1.0])
ann = []
for mode in range(6):
    op = np.eye(1)
    for site in range(6):
        factor = parity if site < mode else (lower if site == mode else np.eye(2))
        op = np.kron(op, factor)
    ann.append(op)
number = sum(c.T @ c for c in ann)
sector = np.where(np.abs(np.diag(number) - 5) < 1e-9)[0]


def g_five_electrons(direction, b=1e-4):
    one = hamiltonian(below, L, lam, direction, b)
    many = sum(one[i, j] * (ann[i].T @ ann[j])
               for i in range(6) for j in range(6))
    e = np.linalg.eigvalsh(many[np.ix_(sector, sector)])
    return (e[1] - e[0]) / b


g5_perp, g5_par = g_five_electrons(X), g_five_electrons(Z)
assert abs(g5_perp - g_perp) < 1e-8 and abs(g5_par - g_par) < 1e-8
assert abs(g5_perp - g_e - shift1) < 5e-5

# Orientation law and average over random axes
beta = np.radians(35.0)
tilted = g_numeric(below, lam, np.sin(beta) * X + np.cos(beta) * Z, 4)
law = np.hypot(g_par * np.cos(beta), g_perp * np.sin(beta))
assert abs(tilted - law) < 1e-7
nodes, weights = np.polynomial.legendre.leggauss(12)
g_mean = 0.5 * sum(w * g_numeric(below, lam, np.sqrt(1 - c * c) * X + c * Z, 4)
                   for c, w in zip(nodes, weights))
assert abs(g_mean - g_e - 2 * shift1 / 3) < 5e-5

# Unequal p_x and p_y: field along x senses p_y, field along y senses p_x
depth_x, depth_y = 4.5, 5.5
rhombic = np.diag([-depth_x, -depth_y, 0.0])
rh_x, rh_y = odd_shift(rhombic, lam, X, 4), odd_shift(rhombic, lam, Y, 4)
assert abs(rh_x - 2 * lam / depth_y) < 2e-6
assert abs(rh_y - 2 * lam / depth_x) < 2e-6

# Filled and empty transverse orbitals shared with silent neighbour orbitals
p_fraction, on_site, gap_c = 0.75, 0.80, 8.0
q = p_fraction * on_site
L6 = np.zeros((3, 6, 6), complex)
L6[:, :3, :3] = L


def two_channel_numeric(w, lam_t):
    h0 = np.zeros((6, 6))          # order: p_x, p_y, p_z, silent a, e_x, e_y
    for p, e in ((0, 4), (1, 5)):
        bond, anti = np.zeros(6), np.zeros(6)
        bond[p], bond[e] = np.sqrt(w), np.sqrt(1 - w)
        anti[p], anti[e] = np.sqrt(1 - w), -np.sqrt(w)
        h0 += -Delta * np.outer(bond, bond) + gap_c * np.outer(anti, anti)
    partner = np.zeros(6)
    partner[2], partner[3] = np.sqrt(1 - q), -np.sqrt(q)
    h0 += 12.0 * np.outer(partner, partner)
    return odd_shift(h0, lam_t, X, 4, L6)


def two_channel_formula(w, lam_t):
    return 2 * lam_t * q * (w / Delta - (1 - w) / gap_c)


w_zero = Delta / (Delta + gap_c)
w_cases = (0.5, 0.3)
for w in w_cases + (w_zero,):
    assert abs(two_channel_numeric(w, lam) - two_channel_formula(w, lam)) < 2e-6
channel = [two_channel_numeric(w, lam) for w in w_cases]
assert channel[0] > 0 > channel[1]

# Resonance fields and rough partial estimates of further neglected effects
field = lambda g: 1e3 * h_eV * freq / (g * mu_B)
lam_neighbour, kinetic, temperature = 0.02, 15.0, 400.0
neighbour = 2 * lam_neighbour * (1 - on_site) / Delta
rest_energy = const.m_e * const.c**2 / const.e
mass_term = -g_e * kinetic / rest_energy
E_field, length = 2.0, 0.2                    # MV/cm and nm
level_move = E_field * 0.1 * length           # 1 MV/cm = 0.1 V/nm
field_change = 2 * lam / (Delta - level_move) - shift1
log_thermal = -Delta / (k_eV * temperature) / np.log(10)

print(f"free-electron g_e (no unit): {g_e:.6f}")
print(f"input spin-orbit constant: {lam:.3f} eV")
print(f"input depth of filled p_x,p_y below p_z: {Delta:.1f} eV")
print(f"input microwave frequency: {freq/1e9:.1f} GHz")
print(f"lam/Delta (no unit): {ratio:.4f}")
print(f"first-order shift 2 lam/Delta (no unit): {shift1:.6f}")
print(f"g_parallel, diagonalized (no unit): {g_par:.6f}")
print(f"g_perpendicular, filled pair (no unit): {g_perp:.6f}")
print(f"g_perpendicular, five electrons (no unit): {g5_perp:.6f}")
print(f"g_perpendicular, empty pair above (no unit): {g_perp_empty:.6f}")
print(f"g_parallel - g_e, diagonalized (no unit): {g_par-g_e:.3e}")
print(f"g_parallel - g_e, second-order formula (no unit): {par2:.3e}")
print(f"g_perp remainder, diagonalized (no unit): {rest:.3e}")
print(f"g_perp remainder, second-order formula (no unit): {perp2:.3e}")
print(f"power of lam in that remainder (no unit): {power:.3f}")
print(f"admixed p_x,p_y weight (no unit): {admixed:.3e}")
print(f"g_perp shift with spin Zeeman only (no unit): {spin_only:.3e}")
print(f"g at 35 degrees from the axis (no unit): {tilted:.6f}")
print(f"g averaged over random axes (no unit): {g_mean:.6f}")
print(f"resonance field at g_e: {field(g_e):.3f} mT")
print(f"resonance field, B parallel to axis: {field(g_par):.3f} mT")
print(f"resonance field, B perpendicular: {field(g_perp):.3f} mT")
print(f"width of powder pattern: {field(g_par)-field(g_perp):.3f} mT")
print(f"input unequal depths p_x, p_y: {depth_x:.1f}, {depth_y:.1f} eV")
print(f"shift for B along x, along y (no unit): {rh_x:.6f}, {rh_y:.6f}")
print(f"input p fraction on the atom (no unit): {p_fraction:.2f}")
print(f"input dangling weight on the atom (no unit): {on_site:.2f}")
print(f"local p_z weight q (no unit): {q:.2f}")
print(f"one filled channel, scaled by q (no unit): {q*shift1:.6f}")
print(f"input height of empty transverse pair: {gap_c:.1f} eV")
for w, value in zip(w_cases, channel):
    print(f"two-channel shift at filled weight w={w:.1f} (no unit): {value:.6f}")
print(f"filled weight w at which the shift vanishes (no unit): {w_zero:.3f}")
print(f"input neighbour spin-orbit constant: {lam_neighbour:.3f} eV")
print(f"neighbour spin-orbit term without central-neighbour cross terms (no unit): {neighbour:.6f}")
print(f"input kinetic energy for mass correction: {kinetic:.0f} eV")
print(f"size of relativistic mass correction (no unit): {mass_term:.2e}")
print(f"input electric field: {E_field:.1f} MV/cm")
print(f"input length for level movement: {length:.1f} nm")
print(f"level movement in that field: {level_move:.3f} eV")
print(f"resulting change of g shift (no unit): {field_change:.2e}")
print(f"input operating temperature: {temperature:.0f} K")
print(f"log10 of thermal excitation factor (no unit): {log_thermal:.1f}")
print("finished without a failed check")
```

Output:

```
free-electron g_e (no unit): 2.002319
input spin-orbit constant: 0.020 eV
input depth of filled p_x,p_y below p_z: 5.0 eV
input microwave frequency: 9.5 GHz
lam/Delta (no unit): 0.0040
first-order shift 2 lam/Delta (no unit): 0.008000
g_parallel, diagonalized (no unit): 2.002303
g_perpendicular, filled pair (no unit): 2.010287
g_perpendicular, five electrons (no unit): 2.010287
g_perpendicular, empty pair above (no unit): 1.994287
g_parallel - g_e, diagonalized (no unit): -1.597e-05
g_parallel - g_e, second-order formula (no unit): -1.604e-05
g_perp remainder, diagonalized (no unit): -3.205e-05
g_perp remainder, second-order formula (no unit): -3.202e-05
power of lam in that remainder (no unit): 2.001
admixed p_x,p_y weight (no unit): 7.968e-06
g_perp shift with spin Zeeman only (no unit): -1.595e-05
g at 35 degrees from the axis (no unit): 2.004933
g averaged over random axes (no unit): 2.007628
resonance field at g_e: 338.984 mT
resonance field, B parallel to axis: 338.986 mT
resonance field, B perpendicular: 337.640 mT
width of powder pattern: 1.346 mT
input unequal depths p_x, p_y: 4.5, 5.5 eV
shift for B along x, along y (no unit): 0.007273, 0.008889
input p fraction on the atom (no unit): 0.75
input dangling weight on the atom (no unit): 0.80
local p_z weight q (no unit): 0.60
one filled channel, scaled by q (no unit): 0.004800
input height of empty transverse pair: 8.0 eV
two-channel shift at filled weight w=0.5 (no unit): 0.000900
two-channel shift at filled weight w=0.3 (no unit): -0.000660
filled weight w at which the shift vanishes (no unit): 0.385
input neighbour spin-orbit constant: 0.020 eV
neighbour spin-orbit term without central-neighbour cross terms (no unit): 0.001600
input kinetic energy for mass correction: 15 eV
size of relativistic mass correction (no unit): -5.88e-05
input electric field: 2.0 MV/cm
input length for level movement: 0.2 nm
level movement in that field: 0.040 eV
resulting change of g shift (no unit): 6.45e-05
input operating temperature: 400 K
log10 of thermal excitation factor (no unit): -63.0
finished without a failed check
```
